# Why a half-shifted k-point grid breaks threefold symmetry: verification in Python

```python
# Result under test: an N x N hexagonal k grid shifted by half a step along both
# reciprocal vectors is not invariant under a 120-degree rotation, while the
# Gamma-centred grid is. The broken sampling makes equivalent bonds unequal and
# puts a false force on atoms that symmetry holds at rest.
# Symbols: shift = grid offset in steps; T = hopping (eV); HALF_GAP = half the
# band gap (eV); BETA = -d ln(hopping)/d ln(bond length); p = bond orders
# (spin-summed); energies in eV, lengths in nm, forces in eV/nm.
# Model: pi electrons of a SiC monolayer, rough round parameters.
import numpy as np
from scipy import constants as const

LATTICE, T, HALF_GAP, BETA = 0.31, 2.0, 1.25, 3.0
BOND = LATTICE / np.sqrt(3)
A = LATTICE * np.array([[1.0, 0.0], [-0.5, np.sqrt(3) / 2]])
B = 2 * np.pi * np.linalg.inv(A).T
B_WIDE = np.array([B[0], B[1] - B[0]])
B_WIDE = np.array([B[0], B_WIDE[1]]) if B[0] @ B_WIDE[1] > 0 else B_WIDE
# B_WIDE replaces b2 by b2-b1; its angle to b1 is checked below to be 120 degrees
DELTA = np.array([[2, 1], [-1, 1], [-1, -2]]) / 3 @ A
UNIT = DELTA / BOND
ROT = np.array([[-0.5, -np.sqrt(3) / 2], [np.sqrt(3) / 2, -0.5]])
GAMMA, HALF = (0.0, 0.0), (0.5, 0.5)


def fractions(n, shift):
    i, j = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
    return np.column_stack([i.ravel() + shift[0], j.ravel() + shift[1]]) / n


def grid(n, shift):
    return fractions(n, shift) @ B


def mapped_fraction(basis, n, shift):
    """Share of grid points that a Cartesian 120-degree turn puts on the grid."""
    turned = fractions(n, shift) @ basis @ ROT.T
    steps = turned @ np.linalg.inv(basis) * n - np.array(shift)
    return np.mean(np.all(abs(steps - np.rint(steps)) < 1e-8, axis=1))


def bond_orders(k, hop=(T, T, T), second=0.0):
    phase = np.exp(1j * k @ DELTA.T)
    h = phase @ np.array(hop)
    ring = 2 * np.cos(k @ np.array([A[0], A[1], A[0] + A[1]]).T).sum(axis=1)
    onsite = HALF_GAP + 0.5 * second * (ring + 3)
    eps = np.sqrt(onsite**2 + abs(h)**2)
    return np.mean((h.conj()[:, None] * phase).real / eps[:, None], axis=0)


def band_energy(k, displacement=(0.0, 0.0)):
    """Filled-band energy per cell by diagonalization, first atom displaced."""
    bonds = DELTA - np.array(displacement)
    hop = T * np.exp(-BETA * (np.linalg.norm(bonds, axis=1) / BOND - 1))
    h = np.exp(1j * k @ bonds.T) @ hop
    ham = np.zeros((len(k), 2, 2), complex)
    ham[:, 0, 0], ham[:, 1, 1] = HALF_GAP, -HALF_GAP
    ham[:, 0, 1], ham[:, 1, 0] = -h, -h.conj()
    return 2 * np.mean(np.linalg.eigvalsh(ham)[:, 0])


def force(p, hopping=T):
    return 2 * hopping * BETA / BOND * (p @ UNIT)


def supercell_bond_orders(n, signs):
    """Real-space n x n cell; hopping changes by signs[i] on crossing edge i."""
    size = n * n
    ham = np.diag(np.r_[np.full(size, HALF_GAP), np.full(size, -HALF_GAP)])
    links = []
    for i in range(n):
        for j in range(n):
            for b, (di, dj) in enumerate([(0, 0), (-1, 0), (-1, -1)]):
                sign = 1.0
                if i + di < 0:
                    sign *= signs[0]
                if j + dj < 0:
                    sign *= signs[1]
                first = i * n + j
                other = size + ((i + di) % n) * n + (j + dj) % n
                ham[first, other] -= T * sign
                ham[other, first] -= T * sign
                links.append((b, first, other, sign))
    vec = np.linalg.eigh(ham)[1][:, :size]
    rho = 2 * vec @ vec.T
    p = np.zeros(3)
    for b, first, other, sign in links:
        p[b] += sign * rho[first, other] / size
    return p


def sigma_bond_orders(k, v_sigma, w_atom):
    """Three sp2 hybrids per atom; v_sigma along bonds, w_atom within an atom."""
    ham = np.zeros((len(k), 6, 6), complex)
    phase = np.exp(1j * k @ DELTA.T)
    inside = -w_atom * (np.ones((3, 3)) - np.eye(3))
    ham[:, :3, :3] = inside + HALF_GAP * np.eye(3)
    ham[:, 3:, 3:] = inside - HALF_GAP * np.eye(3)
    for b in range(3):
        ham[:, b, 3 + b] = -v_sigma * phase[:, b]
        ham[:, 3 + b, b] = -v_sigma * phase[:, b].conj()
    val, vec = np.linalg.eigh(ham)
    assert val[:, 3].min() > val[:, 2].max()
    occ = vec[:, :, :3]
    rho = 2 * occ @ occ.conj().transpose(0, 2, 1)
    return np.array([np.mean((rho[:, b, 3 + b] * phase[:, b].conj()).real)
                     for b in range(3)])


# Geometry of the grids, for both common choices of reciprocal vectors
def angle(basis):
    c = basis[0] @ basis[1] / np.prod(np.linalg.norm(basis, axis=1))
    return np.degrees(np.arccos(c))


B_WIDE = np.array([B[0], ROT @ B[0]])
assert abs(angle(B) - 60) < 1e-9 and abs(angle(B_WIDE) - 120) < 1e-9
# the 120-degree pair must span the same reciprocal lattice
change = B_WIDE @ np.linalg.inv(B)
assert np.allclose(change, np.rint(change))
assert abs(abs(np.linalg.det(change)) - 1) < 1e-9
for basis in (B, B_WIDE):
    for n in range(1, 9):
        assert mapped_fraction(basis, n, GAMMA) == 1.0
        assert mapped_fraction(basis, n, HALF) == 0.0
allowed = {}
for name, basis in (("60", B), ("120", B_WIDE)):
    allowed[name] = [(i, j) for i in range(12) for j in range(12)
                     if mapped_fraction(basis, 4, (i / 12, j / 12)) == 1.0]
assert allowed["60"] == [(0, 0), (4, 4), (8, 8)]
assert allowed["120"] == [(0, 0), (4, 8), (8, 4)]
matrix = np.rint((B @ ROT.T @ np.linalg.inv(B)).T)
determinant = np.linalg.det(matrix - np.eye(2))
assert abs(determinant - len(allowed["60"])) < 1e-9
cycle = [np.array(HALF)]
for _ in range(3):
    cycle.append((matrix @ cycle[-1]) % 1)
assert np.allclose(cycle[3], cycle[0])

# Sampling against real-space supercells with periodic or sign-changing edges
for shift, signs in ((GAMMA, (1, 1)), (HALF, (-1, -1)), ((0, 0.5), (1, -1))):
    assert np.allclose(bond_orders(grid(4, shift)),
                       supercell_bond_orders(4, signs), atol=1e-10)

# Bond orders and forces
N = 6
p_gamma, p_half = bond_orders(grid(N, GAMMA)), bond_orders(grid(N, HALF))
p_bulk = bond_orders(grid(96, GAMMA))
assert np.ptp(p_gamma) < 1e-12 and np.ptp(p_half) > 1e-5
assert abs(p_half[0] - p_half[2]) < 1e-12
assert np.allclose(bond_orders(grid(N, (0, 0.5))), np.roll(p_half, 1))
three = [bond_orders(grid(N, s)) for s in (HALF, (0, 0.5), (0.5, 0))]
assert np.ptp(np.mean(three, axis=0)) < 1e-12
p_third = bond_orders(grid(N, (1 / 3, 1 / 3)))
assert np.ptp(p_third) < 1e-12
step = 1e-5
for shift, p in ((GAMMA, p_gamma), (HALF, p_half)):
    k = grid(N, shift)
    numeric = [-(band_energy(k, step * e) - band_energy(k, -step * e))
               / (2 * step) for e in np.eye(2)]
    # tolerance covers the truncation error of the central difference
    assert np.allclose(numeric, force(p), atol=1e-5)
f_half = force(p_half) @ UNIT[1]
assert np.allclose(force(p_half), f_half * UNIT[1], atol=1e-10)
sizes = (4, 6, 8, 12, 24)
f_table = {n: force(bond_orders(grid(n, HALF))) @ UNIT[1] for n in sizes}
g_table = {n: np.linalg.norm(force(bond_orders(grid(n, GAMMA)))) for n in sizes}
assert max(g_table.values()) < 1e-10
assert abs(f_table[24]) < abs(f_table[12]) < abs(f_table[6])

# Scalar energy: union of grids and the size of the errors
e_bulk = band_energy(grid(96, GAMMA))
e_gamma, e_half = band_energy(grid(N, GAMMA)), band_energy(grid(N, HALF))
e_double = band_energy(grid(2 * N, GAMMA))
assert abs(e_gamma + 3 * e_half - 4 * e_double) < 1e-11
err_gamma, err_half, err_double = (1e3 * (e - e_bulk)
                                   for e in (e_gamma, e_half, e_double))

# Sizes of neglected effects, for the same shifted 6 x 6 grid
SECOND, V_EX, V_SIGMA, W_ATOM, TEMP = 0.1, 2.0, 6.0, 2.0, 300.0
f_second = force(bond_orders(grid(N, HALF), second=SECOND)) @ UNIT[1]
p_scf = p_half.copy()
for _ in range(300):
    p_next = bond_orders(grid(N, HALF), T + 0.5 * V_EX * (p_scf - p_bulk))
    change_p = np.max(abs(p_next - p_scf))
    p_scf = p_next
assert change_p < 1e-10
f_scf = force(p_scf) @ UNIT[1]
f_sigma = force(sigma_bond_orders(grid(N, HALF), V_SIGMA, W_ATOM),
                V_SIGMA) @ UNIT[1]
assert np.ptp(sigma_bond_orders(grid(N, GAMMA), V_SIGMA, W_ATOM)) < 1e-11
kt = const.k * TEMP / const.e
thermal = np.exp(-HALF_GAP / kt)
PHONON, M_SI, M_C = 0.1, 28.09, 12.01
reduced = M_SI * M_C / (M_SI + M_C)
stiffness = (reduced * const.atomic_mass * (PHONON * const.e / const.hbar)**2
             / const.e * 1e-18)
displacement = f_half / stiffness

print(f"lattice constant {LATTICE} nm, bond length {BOND:.4f} nm")
print(f"hopping {T} eV, gap {2 * HALF_GAP} eV, beta {BETA}")
print("half shift under repeated 120-degree turns, modulo 1:",
      " -> ".join(f"({c[0]:.1f},{c[1]:.1f})" for c in cycle))
print(f"determinant of (rotation - 1): {determinant:.0f}")
for name in allowed:
    print(f"allowed shifts, b vectors at {name} deg, in twelfths of a step:",
          allowed[name])
for label, s in (("Gamma", GAMMA), ("half-shifted", HALF)):
    print(f"{label} 6x6 grid: share of points turned onto the grid "
          f"{100 * mapped_fraction(B, N, s):.0f} %")
for label, p in (("Gamma 6x6", p_gamma), ("half-shifted 6x6", p_half),
                 ("third-shifted 6x6", p_third), ("converged 96x96", p_bulk)):
    print(f"bond orders 1,2,3, {label}: " + ", ".join(f"{x:.5f}" for x in p))
print("force on first atom, positive = toward its neighbour on bond 2:")
for n in sizes:
    print(f"  half-shifted {n}x{n}: {f_table[n]:.3e} eV/nm")
print(f"largest Gamma-grid force for these N: {max(g_table.values()):.0e} eV/nm")
print(f"converged band energy per cell: {e_bulk:.6f} eV")
print(f"energy error, Gamma 6x6: {err_gamma:.4f} meV per cell")
print(f"energy error, half-shifted 6x6: {err_half:.4f} meV per cell")
print(f"energy error, Gamma 12x12: {err_double:.4f} meV per cell")
print(f"error ratio half-shifted/Gamma, 6x6: {err_half / err_gamma:.4f}")
print("neglected effects, half-shifted 6x6 grid, rough inputs:")
print(f"  second-neighbour hopping difference {SECOND} eV: "
      f"force becomes {f_second:.4f} eV/nm")
print(f"  exchange feedback, fixed repulsion {V_EX} eV, bare-hopping slope kept at T*BETA/BOND: force becomes {f_scf:.4f} eV/nm")
print(f"  sigma bonds, couplings {V_SIGMA} and {W_ATOM} eV: "
      f"added radial force {f_sigma:.2e} eV/nm")
print(f"  thermal factor exp(-gap/2kT) at {TEMP:.0f} K: {thermal:.1e}")
print(f"optical phonon energy {PHONON} eV, reduced mass {reduced:.2f} u")
print(f"stiffness {stiffness:.0f} eV/nm^2")
print(f"false relative displacement {displacement:.2e} nm")
print("all good")
```

Running it gives:

```
lattice constant 0.31 nm, bond length 0.1790 nm
hopping 2.0 eV, gap 2.5 eV, beta 3.0
half shift under repeated 120-degree turns, modulo 1: (0.5,0.5) -> (0.0,0.5) -> (0.5,0.0) -> (0.5,0.5)
determinant of (rotation - 1): 3
allowed shifts, b vectors at 60 deg, in twelfths of a step: [(0, 0), (4, 4), (8, 8)]
allowed shifts, b vectors at 120 deg, in twelfths of a step: [(0, 0), (4, 8), (8, 4)]
Gamma 6x6 grid: share of points turned onto the grid 100 %
half-shifted 6x6 grid: share of points turned onto the grid 0 %
bond orders 1,2,3, Gamma 6x6: 0.48459, 0.48459, 0.48459
bond orders 1,2,3, half-shifted 6x6: 0.48591, 0.48411, 0.48591
bond orders 1,2,3, third-shifted 6x6: 0.48537, 0.48537, 0.48537
bond orders 1,2,3, converged 96x96: 0.48513, 0.48513, 0.48513
force on first atom, positive = toward its neighbour on bond 2:
  half-shifted 4x4: -1.108e+00 eV/nm
  half-shifted 6x6: -1.207e-01 eV/nm
  half-shifted 8x8: 4.250e-02 eV/nm
  half-shifted 12x12: -1.300e-03 eV/nm
  half-shifted 24x24: -1.908e-07 eV/nm
largest Gamma-grid force for these N: 4e-14 eV/nm
converged band energy per cell: -6.882832 eV
energy error, Gamma 6x6: 1.1621 meV per cell
energy error, half-shifted 6x6: -0.3850 meV per cell
energy error, Gamma 12x12: 0.0018 meV per cell
error ratio half-shifted/Gamma, 6x6: -0.3313
neglected effects, half-shifted 6x6 grid, rough inputs:
  second-neighbour hopping difference 0.1 eV: force becomes -0.1225 eV/nm
  exchange feedback, fixed repulsion 2.0 eV, bare-hopping slope kept at T*BETA/BOND: force becomes -0.1666 eV/nm
  sigma bonds, couplings 6.0 and 2.0 eV: added radial force -1.96e-04 eV/nm
  thermal factor exp(-gap/2kT) at 300 K: 1.0e-21
optical phonon energy 0.1 eV, reduced mass 8.41 u
stiffness 2013 eV/nm^2
false relative displacement -6.00e-05 nm
all good
```
